# The macroscopic field in the dynamical matrix and the charge-neutrality sum rule

## Setting and conventions

A three-dimensional, non-magnetic insulating crystal has $N$ atoms in a cell of volume $\Omega$. Atom $\kappa$ has mass $M_\kappa$ and sits at $\mathbf R+\boldsymbol\tau_\kappa$, and $M=\sum_\kappa M_\kappa$. Hartree atomic units are used ($\hbar=m_e=e=1$) with Gaussian electrostatics, so that $\mathbf D=\mathbf E+4\pi\mathbf P$. Greek indices $\alpha,\beta,\gamma$ are Cartesian. A lattice wave has displacements $\mathbf u_\kappa\,e^{i\mathbf q\cdot(\mathbf R+\boldsymbol\tau_\kappa)-i\omega t}$, and $\hat{\mathbf q}=\mathbf q/q$. The force-constant matrix $C(\mathbf q)$ is defined by the force amplitudes, $f_{\kappa\alpha}=-\sum_{\kappa'\beta}C_{\kappa\alpha,\kappa'\beta}u_{\kappa'\beta}$, and the squared frequencies are the eigenvalues of the dynamical matrix $C_{\kappa\alpha,\kappa'\beta}/\sqrt{M_\kappa M_{\kappa'}}$.

Three assumptions hold throughout. The motion is harmonic. The electrons follow the nuclei adiabatically, which requires $\omega$ far below the electronic gap. The wavelength is long, $q\ll 2\pi/a$ with $a$ a lattice constant. The displaced charges interact through the Coulomb kernel $4\pi/|\mathbf q+\mathbf G|^2$, and of all reciprocal-lattice vectors only $\mathbf G=0$ makes this kernel singular as $q\to0$. The $\mathbf G=0$ component of the electric field is the macroscopic field $\mathbf E$. The response of the insulator to $\mathbf u$ and to $\mathbf E$, with all $\mathbf G\neq0$ fields included in it, is assumed to be continuous at $q=0$, so that at leading order each cell responds as if $\mathbf u$ and $\mathbf E$ were uniform.

## (a) Forces and polarization at given field

**Problem.** Treat $\mathbf u_\kappa$ and $\mathbf E$ as independent variables. Write the force and the displacement field $\mathbf D$ to linear order, and find how the coefficient of $\mathbf E$ in the force is related to the coefficient of $\mathbf u$ in the polarization.

**Solution.** At fixed nuclei and fixed $\mathbf E$ the electrons are in the stationary state of $H(\mathbf u)-\Omega\,\mathbf E\cdot\hat{\mathbf P}$ per cell that connects to the ground state, where $\Omega\hat{\mathbf P}$ is the dipole of ions and electrons. Call its energy $F_m(\mathbf u,\mathbf E)$. The Hellmann–Feynman theorem gives the two first derivatives,
$$f_{\kappa\alpha}=-\frac{\partial F_m}{\partial u_{\kappa\alpha}},\qquad \Omega P_\beta=-\frac{\partial F_m}{\partial E_\beta}.$$
Terms of $F_m$ linear in $\mathbf u$ vanish at equilibrium. A term linear in $\mathbf E$ is a spontaneous polarization, which is uniform and does not contribute at wavevector $\mathbf q$. The most general quadratic form is
$$F_m=\tfrac12\sum u_{\kappa\alpha}\Phi_{\kappa\alpha,\kappa'\beta}u_{\kappa'\beta}-\sum E_\beta Z_{\kappa,\beta\alpha}u_{\kappa\alpha}-\tfrac{\Omega}{2}\sum E_\alpha\chi_{\alpha\beta}E_\beta ,$$
with $\Phi$ and $\chi$ real and symmetric. Differentiating,
$$f_{\kappa\alpha}=-\sum_{\kappa'\beta}\Phi_{\kappa\alpha,\kappa'\beta}u_{\kappa'\beta}+\sum_\beta E_\beta Z_{\kappa,\beta\alpha},\tag{1}$$
$$D_\beta=E_\beta+4\pi P_\beta=\sum_\alpha\varepsilon^\infty_{\beta\alpha}E_\alpha+\frac{4\pi}{\Omega}\sum_{\kappa\alpha}Z_{\kappa,\beta\alpha}u_{\kappa\alpha},\qquad \varepsilon^\infty=1+4\pi\chi.\tag{2}$$
The same tensor appears in both because it is the mixed second derivative of one function:
$$Z_{\kappa,\beta\alpha}=\Omega\left.\frac{\partial P_\beta}{\partial u_{\kappa\alpha}}\right|_{\mathbf E=0}=\left.\frac{\partial f_{\kappa\alpha}}{\partial E_\beta}\right|_{\mathbf u=0}.$$
This is the Born effective charge. Its first index belongs to the field or polarization and its second to the displacement or force. It need not be symmetric at a site of low symmetry, so the order matters. The tensor $\varepsilon^\infty$ is the clamped-ion dielectric tensor, symmetric and positive definite. The matrix $\Phi$ holds the force constants at zero macroscopic field. A rigid translation of the crystal at $\mathbf E=0$ produces no force, so
$$\sum_{\kappa'}\Phi_{\kappa\alpha,\kappa'\beta}=0,\tag{3}$$
and stability is taken to mean that $\Phi$ is positive on every displacement pattern other than the three translations. The abbreviation $\mathbf p=\sum_\kappa Z_\kappa\mathbf u_\kappa$, with components $p_\beta=\sum_{\kappa\alpha}Z_{\kappa,\beta\alpha}u_{\kappa\alpha}$, denotes the dipole per cell at zero field.

## (b) The field carried by a lattice wave

**Problem.** In a free lattice wave $\mathbf E$ is fixed by Maxwell's equations. Find $\mathbf E$ in terms of $\mathbf u$, and state the range of $q$ in which electrostatics suffices.

**Solution.** With no free charges or currents and $\mathbf B=\mathbf H$, the curl equations $\nabla\times\mathbf E=-\dot{\mathbf B}/c$ and $\nabla\times\mathbf B=\dot{\mathbf D}/c$ become, for the factor $e^{i\mathbf q\cdot\mathbf r-i\omega t}$,
$$\mathbf q\times\mathbf E=\frac{\omega}{c}\mathbf B,\qquad \mathbf q\times\mathbf B=-\frac{\omega}{c}\mathbf D .$$
Crossing the first with $\mathbf q$ and inserting the second gives $\mathbf q\times(\mathbf q\times\mathbf E)=-(\omega^2/c^2)\mathbf D$. The left side equals $\mathbf q(\mathbf q\cdot\mathbf E)-q^2\mathbf E$. Multiplying by $-c^2/\omega^2$ and setting $x=cq/\omega$,
$$x^2\,(1-\hat{\mathbf q}\hat{\mathbf q})\,\mathbf E=\mathbf D=\varepsilon^\infty\mathbf E+\frac{4\pi}{\Omega}\mathbf p.\tag{4}$$
Split $\mathbf E=E_L\hat{\mathbf q}+\mathbf E_T$ with $\hat{\mathbf q}\cdot\mathbf E_T=0$. The left side of (4) is $x^2\mathbf E_T$. Its projection on $\hat{\mathbf q}$ vanishes, so $\hat{\mathbf q}\cdot\mathbf D=0$ for every $x$, which is Gauss's law. The transverse part gives $\mathbf E_T=\mathbf D/x^2$. Gauss's law written out is
$$\varepsilon_q E_L+\hat{\mathbf q}\cdot\varepsilon^\infty\mathbf E_T+\frac{4\pi}{\Omega}\hat{\mathbf q}\cdot\mathbf p=0,\qquad \varepsilon_q\equiv\hat{\mathbf q}\cdot\varepsilon^\infty\cdot\hat{\mathbf q}.$$
For $x^2\gg\varepsilon^\infty$ the field $\mathbf D$ stays of order $4\pi p/\Omega$ while $\mathbf E_T$ is smaller than it by $x^{-2}$. Dropping $\mathbf E_T$,
$$\mathbf E=-\frac{4\pi}{\Omega}\,\hat{\mathbf q}\,\frac{\hat{\mathbf q}\cdot\mathbf p}{\varepsilon_q},\tag{5}$$
with a correction of order $\varepsilon^\infty/x^2$ relative to $4\pi p/(\Omega\varepsilon_q)$. The field is longitudinal even in an anisotropic crystal, it is driven only by the longitudinal part of the dipole, and it opposes that part.

Equation (5) holds in the window $\omega\sqrt{\varepsilon^\infty}/c\ll q\ll2\pi/a$, and "$q\to0$" below always means the small-$q$ end of this window. At still smaller $q$ the transverse field matters and the modes are polaritons. In the opposite limit $x\to0$, (4) gives $\mathbf D=0$ and $\mathbf E=-(4\pi/\Omega)(\varepsilon^\infty)^{-1}\mathbf p$, which has no dependence on direction. The direction dependence of (5) is a property of the instantaneous Coulomb interaction.

## (c) The nonanalytic term

**Problem.** Eliminate $\mathbf E$ to obtain $C(\mathbf q\to0)$. Show that the new term is nonanalytic at $\mathbf q=0$, find its rank, and identify the energy it represents.

**Solution.** Define the row vector $(\hat{\mathbf q}\cdot Z_\kappa)_\alpha=\sum_\gamma\hat q_\gamma Z_{\kappa,\gamma\alpha}$, the contraction with the field index. Then $\hat{\mathbf q}\cdot\mathbf p=\sum_{\kappa'\beta}(\hat{\mathbf q}\cdot Z_{\kappa'})_\beta u_{\kappa'\beta}$. Inserting (5) in the second term of (1),
$$\sum_\gamma E_\gamma Z_{\kappa,\gamma\alpha}=-\frac{4\pi}{\Omega\varepsilon_q}\,(\hat{\mathbf q}\cdot Z_\kappa)_\alpha\sum_{\kappa'\beta}(\hat{\mathbf q}\cdot Z_{\kappa'})_\beta\,u_{\kappa'\beta}.$$
Comparison with $f=-Cu$ removes the minus sign:
$$C(\mathbf q\to0)=\Phi+C^{\rm NA}(\hat{\mathbf q}),\qquad C^{\rm NA}_{\kappa\alpha,\kappa'\beta}=\frac{4\pi}{\Omega}\,\frac{(\hat{\mathbf q}\cdot Z_\kappa)_\alpha\,(\hat{\mathbf q}\cdot Z_{\kappa'})_\beta}{\hat{\mathbf q}\cdot\varepsilon^\infty\cdot\hat{\mathbf q}}.\tag{6}$$
Numerator and denominator are both quadratic in $\hat{\mathbf q}$, so $\hat{\mathbf q}$ may be replaced by $\mathbf q$ and the term is homogeneous of degree zero. It keeps a finite value along every ray into the origin, and the value depends on the ray. For isotropic tensors, $Z_\kappa=Z_\kappa 1$ and $\varepsilon^\infty=\varepsilon_\infty 1$, it is $(4\pi Z_\kappa Z_{\kappa'}/\Omega\varepsilon_\infty)\,\hat q_\alpha\hat q_\beta$, whose $xx$ element is finite for $\hat{\mathbf q}$ along $x$ and zero for $\hat{\mathbf q}$ along $y$. A function with different limits along different rays is not continuous at $\mathbf q=0$ and has no Taylor expansion there.

As a $3N\times3N$ matrix, $C^{\rm NA}$ is the outer product of one vector with itself times a positive number. It has rank one and is positive semidefinite, so it can only raise frequencies. Its energy is
$$\tfrac12\,u\cdot C^{\rm NA}u=\frac{2\pi}{\Omega}\frac{(\hat{\mathbf q}\cdot\mathbf p)^2}{\varepsilon_q}=\frac{\Omega}{8\pi}\,\varepsilon_q\left(\frac{4\pi}{\Omega}\frac{\hat{\mathbf q}\cdot\mathbf p}{\varepsilon_q}\right)^2=\frac{\Omega}{8\pi}\,\mathbf E\cdot\varepsilon^\infty\mathbf E ,$$
the energy of the field (5) in the electronic dielectric. Equation (6) fails in a metal, where $\varepsilon^\infty$ has no finite static limit, and in sheets and wires, where the Coulomb kernel has another dependence on $q$.

## (d) The secular equation

**Problem.** Let $D^0=\Phi/\sqrt{M_\kappa M_{\kappa'}}$ have orthonormal eigenvectors $e^{(n)}$ and eigenvalues $\omega_n^2$. Find the equation for the frequencies of the full dynamical matrix and express it through a dielectric function.

**Solution.** The full matrix is $D^0+vv^{T}$ with
$$v_{\kappa\alpha}=\sqrt{\frac{4\pi}{\Omega\varepsilon_q}}\;\frac{(\hat{\mathbf q}\cdot Z_\kappa)_\alpha}{\sqrt{M_\kappa}},\qquad v_n\equiv v\cdot e^{(n)} .$$
The eigenvalue equation reads $(D^0-\omega^2)\,e=-v\,(v\cdot e)$. If $v\cdot e=0$, then $e$ is an eigenvector of $D^0$ with its frequency unchanged. Such a mode has $\hat{\mathbf q}\cdot\mathbf p=0$ and carries no field. If $v\cdot e\neq0$, project on $e^{(n)}$:
$$(\omega_n^2-\omega^2)\,e^{(n)}\!\cdot e=-v_n\,(v\cdot e).\tag{7}$$
For every $n$ with $v_n\neq0$ the right side is nonzero, so $\omega^2\neq\omega_n^2$ and one may divide. Multiplying by $v_n$, summing over these $n$ and using $\sum_n v_n\,e^{(n)}\!\cdot e=v\cdot e$ gives $v\cdot e=-(v\cdot e)\sum_n v_n^2/(\omega_n^2-\omega^2)$. Cancelling $v\cdot e$ and multiplying by $\varepsilon_q$,
$$\varepsilon_q+\sum_n\frac{s_n}{\omega_n^2-\omega^2}=0,\qquad s_n=\varepsilon_q v_n^2=\frac{4\pi}{\Omega}\Big(\sum_{\kappa\alpha}(\hat{\mathbf q}\cdot Z_\kappa)_\alpha\frac{e^{(n)}_{\kappa\alpha}}{\sqrt{M_\kappa}}\Big)^2.\tag{8}$$
The left side is the longitudinal dielectric function. To see this, drive the crystal with a given field at frequency $\omega$. From (1), $-M_\kappa\omega^2\mathbf u_\kappa=\mathbf f_\kappa$ gives, in modes, $u_{\kappa\alpha}=M_\kappa^{-1/2}\sum_n e^{(n)}_{\kappa\alpha}\,(\mathbf p_n\cdot\mathbf E)/(\omega_n^2-\omega^2)$ with the mode dipole $\mathbf p_n=\sum_\kappa Z_\kappa\mathbf e^{(n)}_\kappa/\sqrt{M_\kappa}$. Then $\mathbf p=\sum_n\mathbf p_n(\mathbf p_n\cdot\mathbf E)/(\omega_n^2-\omega^2)$, and (2) becomes $\mathbf D=\varepsilon(\omega)\mathbf E$ with
$$\varepsilon(\omega)=\varepsilon^\infty+\frac{4\pi}{\Omega}\sum_n\frac{\mathbf p_n\mathbf p_n}{\omega_n^2-\omega^2}.$$
Since $s_n=(4\pi/\Omega)(\hat{\mathbf q}\cdot\mathbf p_n)^2$, equation (8) is $\hat{\mathbf q}\cdot\varepsilon(\omega)\cdot\hat{\mathbf q}=0$.

## (e) The sum of the Born charges

**Problem.** Let $S=\sum_\kappa Z_\kappa$. For independent electrons in a local, self-consistent periodic potential, express $S$ through the band structure, evaluate it for an insulator, and find what results when the zone integral is replaced by a finite mesh.

**Solution.** By linearity, $S\mathbf U$ is the dipole per cell produced when all atoms move by the same $\mathbf U$ at $\mathbf E=0$. The ions, with bare charges $z_\kappa$, contribute $\sum_\kappa z_\kappa\mathbf U$. The electronic part is the charge transported while the displacement is switched on. The algebra is done in one dimension with period $a$.

Let $H_k(\lambda)=\tfrac12(p+k)^2+V(x;\lambda)$, $p=-i\partial_x$, act on cell-periodic functions $|n\rangle=|u_{nk}\rangle$, and let $\lambda$ change slowly. Write the state as $e^{-i\int\epsilon_n dt}(|n\rangle+|\delta\rangle)$. To first order in $\dot\lambda$ the Schrödinger equation gives $i\dot\lambda|\partial_\lambda n\rangle+\epsilon_n|\delta\rangle=H_k|\delta\rangle$ for the components orthogonal to $|n\rangle$ (the component along $|n\rangle$ only adds a phase factor to the state), so for $m\neq n$
$$\langle m|\delta\rangle=\frac{i\dot\lambda\,\langle m|\partial_\lambda n\rangle}{\epsilon_m-\epsilon_n}.$$
The velocity operator is $\partial_kH_k$. Differentiating $H_k|n\rangle=\epsilon_n|n\rangle$ and projecting on $m\neq n$ gives $\langle m|\partial_kH_k|n\rangle=(\epsilon_n-\epsilon_m)\langle m|\partial_kn\rangle$, whose conjugate is $\langle n|\partial_kH_k|m\rangle=(\epsilon_n-\epsilon_m)\langle\partial_kn|m\rangle$. The induced velocity is
$$\delta v_n=2\,{\rm Re}\sum_{m\neq n}\langle n|\partial_kH_k|m\rangle\langle m|\delta\rangle=-2\dot\lambda\,{\rm Re}\Big[i\sum_{m\neq n}\langle\partial_kn|m\rangle\langle m|\partial_\lambda n\rangle\Big]=2\dot\lambda\,{\rm Im}\sum_{m\ne n}\langle\partial_kn|m\rangle\langle m|\partial_\lambda n\rangle .$$
The term $m=n$ may be added, because normalization makes $\langle\partial_kn|n\rangle$ and $\langle n|\partial_\lambda n\rangle$ both imaginary and their product real. Completeness then gives $\delta v_n=2\dot\lambda\,{\rm Im}\langle\partial_kn|\partial_\lambda n\rangle$. The zeroth-order velocity $\partial_k\epsilon_n$ is odd in $k$ and cancels between $k$ and $-k$.

For a rigid translation the self-consistent potential moves with the atoms, $u_{nk}(x;\lambda)=u_{nk}(x-\lambda)$, so $|\partial_\lambda n\rangle=-ip|n\rangle$. Then
$$\frac{\delta v_n}{\dot\lambda}=2\,{\rm Im}\big[-i\langle\partial_kn|p|n\rangle\big]=-2\,{\rm Re}\langle\partial_kn|p|n\rangle=-\partial_k\langle n|p|n\rangle .$$
The Hellmann–Feynman theorem gives $\partial_k\epsilon_n=\langle p\rangle+k$, hence $\langle p\rangle=\partial_k\epsilon_n-k$ and
$$\frac{\delta v_n}{\dot\lambda}=1-\frac{\partial^2\epsilon_n}{\partial k^2}.$$
An electron in state $nk$ follows the lattice only up to its inverse effective mass. Each electron has charge $-1$. With $\langle\cdots\rangle_k$ the average over the zone and $N_e$ electrons per cell, and with the same steps repeated for $\partial_{k_\alpha}$ and a translation along $\beta$ in three dimensions,
$$S_{\alpha\beta}=\Big(\sum_\kappa z_\kappa-N_e\Big)\delta_{\alpha\beta}+\Big\langle\sum_{n}^{\rm occ}\frac{\partial^2\epsilon_n}{\partial k_\alpha\partial k_\beta}\Big\rangle_k,\tag{9}$$
where the sum includes spin. The first term vanishes in a neutral cell. In an insulator the occupied bands are separated from the rest by a gap, so $\mathcal E(\mathbf k)=\sum_n^{\rm occ}\epsilon_n$ is smooth and periodic even where occupied bands cross, and the zone average of the derivative of a smooth periodic function is zero. Therefore
$$\sum_\kappa Z_{\kappa,\alpha\beta}=0 ,$$
the charge-neutrality sum rule. For a partly filled band the average runs over part of the zone and does not vanish, but then the system is a metal and (6) does not apply.

For the mesh, return to one dimension and expand $\mathcal E(k)=\sum_l t_l\,e^{ikla}$, so that $\mathcal E''=-\sum_l(la)^2t_l\,e^{ikla}$. On the points $k_j=2\pi j/(N_ka)$, $j=0,\dots,N_k-1$, the average of $e^{ik_jla}$ is a geometric sum equal to 1 if $N_k$ divides $l$ and to 0 otherwise. Hence
$$S(N_k)=-\sum_{m\neq0}(mN_ka)^2\,t_{mN_k}.$$
Because $H_k$ is a polynomial in $k$ and the occupied group is isolated, $\mathcal E$ is analytic in some strip $|{\rm Im}\,k|<\kappa_0$. Shifting the contour in $t_l=(a/2\pi)\int\mathcal E\,e^{-ikla}dk$ by a distance $\kappa<\kappa_0$ into the strip bounds $|t_l|$ by a constant times $e^{-\kappa|l|a}$. A linear-response evaluation on a finite mesh thus violates the sum rule, by an amount bounded by a constant times $N_k^2e^{-\kappa N_ka}$. The violation can have either sign.

We have derived the nonanalytic term that the macroscopic field adds to the dynamical matrix, and shown that the Born charges of an insulator sum to zero, although a finite mesh violates this rule. It remains to find what such a violation does to the acoustic modes and to compare ways of restoring neutrality.
